# Saturated Injection Velocity of a Ballistic Two-Dimensional Transistor, part 2

A transistor's on-current per unit width is $I/W=qnv$, where $n$ is the sheet density and $v$ the mean electron velocity at the top of the source barrier, $x=0$. Velocities toward the drain are positive, and $I$ is a magnitude.

The model has one isotropic parabolic subband of mass $m$, with two spin states and one valley. Its edge $E_1(x)$ has its maximum, $E_1$, at $x=0$. The contacts emit equilibrium Fermi distributions at temperature $T$, with levels $E_{FS}$ (source) and $E_{FD}=E_{FS}-qV_D$ (drain). The bias $V_D$ is internal, excluding voltage lost in the contacts. Assumption A3 is that no electron scatters between the contacts.

With $\eta=(E_{FS}-E_1)/(k_BT)$, $N_{2D}=mk_BT/(\pi\hbar^2)$ and

$$
F_j(\eta)=\frac{1}{\Gamma(j+1)}
\int_0^\infty\frac{x^j\,dx}{1+e^{x-\eta}},\qquad j>-1 ,
$$

where this $x$ is a dimensionless energy, the results at saturation (negligible drain injection) are

$$
n=\frac{N_{2D}}2F_0(\eta),\qquad
v_{\rm inj}=v_T\frac{F_{1/2}(\eta)}{F_0(\eta)},\qquad
v_T=\sqrt{\frac{2k_BT}{\pi m}} .
$$

The source-filled forward stream has density $n_+$ and, from Section 1, particle flux

$$
J_+=\frac{1}{\pi^2}\frac{m}{\hbar^2}
\int_0^\infty\sqrt{\frac{2\varepsilon}{m}}\,f_S\,d\varepsilon ,
$$

where $\varepsilon$ is kinetic energy and $f_S$ the source Fermi occupation. Below saturation, with $\eta_S=\eta$ and $\eta_D=\eta-qV_D/(k_BT)$, the two streams' densities add and their fluxes subtract:

$$
v=\sqrt{\frac{2k_BT}{\pi m}}\,
\frac{F_{1/2}(\eta_S)-F_{1/2}(\eta_D)}
{F_0(\eta_S)+F_0(\eta_D)} .
$$

In the degenerate regime the source fills a half disc in wavevector space, with edge wavevector $k_F$ and edge speed $v_F$. Then $v_{\rm inj}\to4v_F/(3\pi)$, with leading correction factor $1+\pi^2/(8\eta^2)$. An equilibrium gas of the same density fills a whole disc, with $n=k_{F,\rm eq}^2/(2\pi)$, $k_F=\sqrt2\,k_{F,\rm eq}$ and Fermi velocity $v_{F,\rm eq}$. At fixed density and zero temperature, saturation begins when $qV_D$ equals the saturated value of $E_{FS}-E_1$.

### Proposition: return of scattered electrons

Relax A3 by allowing elastic scattering just beyond the barrier top. Let a fraction $r$ of the forward flux return, with $r$ independent of energy and direction, and let the returning stream have the same angular distribution as the forward one, reversed. Drain injection remains negligible. Then

$$
v=v_{\rm inj}(\eta')\frac{1-r}{1+r},
\qquad
n=(1+r)\frac{N_{2D}}2F_0(\eta').
$$

**Proof.** The negative-$k_x$ states have $r$ times the occupation of their forward partners. Their density adds a fraction $r$, while their flux subtracts a fraction $r$. Division gives the velocity. At fixed total density the forward stream must be less populated, so $\eta$ changes to $\eta'$. $\square$

A simple estimate of $r$ uses a field-free region of length $\ell$. Define $1/\lambda$ as the probability per unit length that a flux reverses direction. With $J_-$ the positive magnitude of the backward flux,

$$
\frac{dJ_+}{dx}=\frac{dJ_-}{dx}
=-\frac{J_+-J_-}{\lambda}.
$$

The net flux $J=J_+-J_-$ is therefore constant. If nothing enters from the far end, $J_-(\ell)=0$. Integrating back to $x=0$ gives $J_-(0)=J\ell/\lambda$ and $J_+(0)=J(1+\ell/\lambda)$. Hence

$$
r=\frac{J_-(0)}{J_+(0)}=\frac{\ell}{\ell+\lambda}.
$$

This also exhibits the crossover to drift-diffusion. In a nondegenerate gas, $J_+=v_Tn_+$. Close to equilibrium $n\simeq2n_+$, so the flux equation gives

$$
J=-\lambda\frac{dJ_+}{dx}
=-\frac{v_T\lambda}{2}\frac{dn}{dx}.
$$

The diffusion coefficient is thus $D=v_T\lambda/2$. Substituting $r$ into the velocity formula yields

$$
v=\frac{v_T\lambda}{\lambda+2\ell},
\qquad
\frac1v=\frac1{v_T}+\frac{\ell}{D}.
$$

For $\ell\ll\lambda$, injection limits the velocity. For $\ell\gg\lambda$, it tends to $D/\ell$, the diffusion velocity across the region. The reciprocal sum is specific to the nondegenerate case; otherwise $v_{\rm inj}(\eta')$ also changes with $r$ at fixed density.

### Lemma: mean free path from mobility

Consider a long, field-free channel at equilibrium density $n$, with reduced Fermi energy $\eta_{\rm eq}$ defined by $n=N_{2D}F_0(\eta_{\rm eq})$. A small Fermi-level difference $\delta\mu$ drives current through length $L\gg\lambda$. The transmitted fraction is $1-r\simeq\lambda/L$.

The forward flux per unit energy in Section 1 has the prefactor $\sqrt{2m\varepsilon}/(\pi^2\hbar^2)$. The net flux is therefore

$$
J=\frac{\lambda\,\delta\mu}{L}
\int_0^\infty\frac{\sqrt{2m\varepsilon}}{\pi^2\hbar^2}
\left(-\frac{\partial f}{\partial\varepsilon}\right)d\varepsilon .
$$

Integration by parts gives

$$
\int_0^\infty\sqrt\varepsilon
\left(-\frac{\partial f}{\partial\varepsilon}\right)d\varepsilon
=\frac12\int_0^\infty\frac{f\,d\varepsilon}{\sqrt\varepsilon}
=\frac{\sqrt{\pi k_BT}}2F_{-1/2}(\eta_{\rm eq}).
$$

With mobility $\mu$, Ohm's law reads $qJ=(qn\mu)\,\delta\mu/(qL)$. Equating the currents yields

$$
\lambda=
\frac{2\pi^{3/2}\hbar^2n\mu}
{q\sqrt{2mk_BT}\,F_{-1/2}(\eta_{\rm eq})}.
$$

At low temperature $F_{-1/2}\to2\sqrt{\eta_{\rm eq}/\pi}$. Using $n=k_{F,\rm eq}^2/(2\pi)$, this becomes $\lambda=(\pi/2)mv_{F,\rm eq}\mu/q$. $\square$

### Worked example

Indium oxide suits the isotropic, single-valley assumption. Take rough values $m=0.2m_0$, thickness 3 nm, channel length 10 nm and $n=10^{13}$ cm$^{-2}$, at 300 K and 0.6 V internal drain bias.

The density scale is $N_{2D}=0.216\times10^{13}$ cm$^{-2}$. Hence

$$
F_0=\frac{2n}{N_{2D}}=\frac{2}{0.216}=9.26,
$$

and $\eta=9.26$ to the same precision. The Fermi energy above the barrier top is $9.26\times0.02585=0.239$ eV. With $v_T=1.203\times10^7$ cm/s and $F_{1/2}=21.51$,

$$
v_{\rm inj}=1.203\times\frac{21.51}{9.26}
=2.79\quad(10^7\ {\rm cm/s}).
$$

The half-disc Fermi velocity is $6.49\times10^7$ cm/s, giving a degenerate limit of $2.75\times10^7$ cm/s. The full result is 1.45% above this limit, close to the 1.44% given by the correction $\pi^2/(8\eta^2)$. Doubling the integration nodes from 60 to 120 in each direction shifts the velocity by a relative $4.8\times10^{-6}$.

The current is $qnv_{\rm inj}=4.48$ mA/$\mu$m. At fixed density, 99% of the saturated velocity requires 0.316 V, about $3k_BT/q$ above the 0.239 V associated with the Fermi energy. At 0.10 V the velocity is $1.17\times10^7$ cm/s, or 42% of saturation. The chosen 0.6 V is well inside the saturated regime.

### How far the neglected effects move the result

**Scattering.** For a rough mobility of 60 cm$^2$/Vs, the mean free path is 5.04 nm. Suppose the barrier falls parabolically by 0.6 eV over 10 nm. It falls by $k_BT$ in

$$
10\sqrt{0.02585/0.6}=2.08\ {\rm nm}.
$$

Using this as $\ell$ gives $r=2.08/(2.08+5.04)=0.292$ and $v=1.36\times10^7$ cm/s. Using the full channel gives $r=0.665$ and $v=0.45\times10^7$ cm/s. Density is fixed in both cases. Both also use the mean free path of an equilibrium gas at that density, although the stream at the barrier top has a different energy distribution; if the scattering time, rather than the mean free path, is independent of energy, the two velocities are 12% and 18% lower. The assumed angular distribution also matters: isotropic scattering in a slab of the same length and mean free path returns more electrons at grazing angles and slightly more flux, which together lower the two velocities by about 10% and 4%. These lengths are two estimates, not proven bounds: the $k_BT$ criterion is uncertain in a degenerate gas, and the full-channel estimate ignores the accelerating field. The classical picture of scattering is itself marginal here. The mobility implies a scattering time $\tau=m\mu/q$ of 6.8 fs and hence an energy broadening $\hbar/\tau$ of about 0.10 eV, nearly four times $k_BT$, while the electron wavelength at the edge of the half disc, 5.6 nm, exceeds the shorter length. The scattered velocities are therefore rough guides.

**Band shape.** Nonparabolicity is modelled by $E(1+\alpha E)=\hbar^2k^2/(2m)$, where $k$ includes the hard-wall confinement wavevector. Differentiation shows that the parabolic velocity at the same $k$ is multiplied by $1/(1+2\alpha E)$. With a rough $\alpha=0.4$ eV$^{-1}$, the injection velocity is $2.25\times10^7$ cm/s, 20% below the parabolic value at equal density. The well is taken as flat; with a gate on one side and a film permittivity near 9 the band bends by about 0.28 eV across the film, which for the parabolic band changes the subband spacing only from 0.63 to 0.61 eV. The next subband lies 0.47 eV higher in the flat-well model and holds only a few millionths of the first subband's population. The program's value of $3.4\times10^{-6}$ is an estimate that takes equal, constant densities of states in the two subbands; the growth of the density of states as $1+2\alpha E$ raises it to about $4\times10^{-6}$.

**Quantum transmission.** For an inverted parabola, an electron with longitudinal energy $\epsilon$ above the top is transmitted with probability $[1+e^{-2\pi\epsilon/(\hbar\omega)}]^{-1}$. Wave-equation solutions at $\epsilon/(\hbar\omega)=-0.2$, 0 and 0.3 agree within 0.001. Here $\hbar\omega=0.068$ eV. With this transmission formula, tunnelling and over-barrier reflection together raise the current by 0.25% at fixed Fermi level and barrier height. They nearly cancel because the transmission at $-\epsilon$ equals the reflection at $+\epsilon$; the larger electron supply at lower energy leaves a small gain. The sign of so small a change depends on how the barrier ends: if the same parabola joins flat source and drain edges 0.12 and 0.6 eV below its top, the current falls by 0.4% instead.

**Temperature.** At 400 K and fixed density, the ballistic velocity is $2.83\times10^7$ cm/s, 1% higher. This comparison contains no change in scattering.

**Contacts and source.** Two contacts of 50 $\Omega\,\mu$m each would drop

$$
2\times50\times0.00448=0.448\ {\rm V}
$$

at the ballistic current. Maintaining 0.6 V internally would require 1.05 V at the terminals. With only 0.6 V at the terminals and the density held fixed, the internal bias is 0.22 V and the velocity is 15% below saturation. The source half of the drop, 0.22 V at the ballistic current, also subtracts from the gate-source voltage, so at fixed gate voltage the density itself would fall. This takes the 50 $\Omega\,\mu$m to exclude the ballistic resistance of the channel, which the internal voltage already contains; a measured contact resistance that includes part of it would count that part twice. The source must also supply the half disc. If it has the same subband and its edge does not lie above the barrier top, its equilibrium density must be at least $N_{2D}F_0(\eta)=2n=2\times10^{13}$ cm$^{-2}$.

**Fields.** A gate oxide with rough relative permittivity 18, representative of HfO$_2$, has a field of 1.0 MV/cm when it supplies all the channel charge. This is below a rough breakdown scale of several MV/cm. The mean channel field is 0.6 MV/cm; for the parabolic fall assumed above, the field peaks at 1.2 MV/cm at the drain end. If the subband edge falls by 0.6 eV from the barrier top to the drain, an electron injected at the Fermi edge arrives 0.84 eV above the edge there. With like contacts the drain edge lies deeper by the height of the barrier above the source edge, which is 0.12 eV if both contacts keep the equilibrium density of $3\times10^{13}$ cm$^{-2}$ used in the program. Either way the energy stays well below the rough 2.8 eV gap, so the electron cannot create an electron-hole pair by impact ionization.

### Comparison with real devices

The thickness, density and mobility are in the range of thin In$_2$O$_3$ transistors; a 10 nm channel is very short and 50 $\Omega\,\mu$m is a low contact resistance. Among the effects estimated above at fixed density, scattering changes the velocity most, lowering it by 51% for the short critical length and by 84% for the full channel. The 4.48 mA/$\mu$m is therefore a ballistic reference value for this band model, density and bias, not a prediction of measured current. The corrections interact and should not be added as independent percentages. Further values are in the numerical output below.

## Numbers as computed

```
In2O3 mass, rough: 0.2 m_0
Temperature: 300 K
Barrier-top density: 1 10^13 cm^-2
Channel length: 10 nm
Channel thickness: 3 nm
Internal drain bias: 0.6 V
Thermal energy kT: 0.02585 eV
N_2D: 0.216 10^13 cm^-2
eta: 9.26
F_0(eta): 9.26
F_1/2(eta): 21.51
Fermi energy above barrier top: 0.2394 eV
Nondegenerate velocity: 1.203 10^7 cm/s
Injection velocity: 2.794 10^7 cm/s
Half-disc v_F: 6.489 10^7 cm/s
Degenerate limit 4v_F/(3pi): 2.754 10^7 cm/s
Exact/degenerate velocity: 1.0145
Sommerfeld factor: 1.0144
Equilibrium v_F, same density: 4.583 10^7 cm/s
Counted half-disc mean/k_F: 0.42442
Counted equal-density mean/k_F,eq: 0.60023
Relative mesh shift, 60 to 120 nodes: 4.8e-06
Ballistic current: 4.476 mA/um
Velocity at 0.10 V drain bias: 1.175 10^7 cm/s
Velocity at internal drain bias/saturated: 0.9999998
Bias for 99% saturation: 0.3156 V
Mobility, rough: 60 cm2/Vs
Backscattering mean free path: 5.041 nm
Short critical length, kT drop: 2.076 nm
Return fraction, short length: 0.2917
Velocity, short scattering length: 1.361 10^7 cm/s
Return fraction, full channel: 0.6649
Velocity, full scattering length: 0.447 10^7 cm/s
Nonparabolicity, rough: 0.4 1/eV
Nonparabolic hard-wall velocity: 2.247 10^7 cm/s
Nonparabolic velocity change: -19.59 %
Parabolic subband spacing: 0.6267 eV
Nonparabolic subband spacing: 0.467 eV
Second/first subband population: 3.4e-06
Parabolic barrier hbar omega: 0.06762 eV
Barrier height above source edge: 0.1197 eV
Quantum barrier current change: 0.25 %
Hot-channel temperature: 400 K
Hot-channel velocity: 2.825 10^7 cm/s
Resistance per contact, rough: 50 ohm um
Total contact voltage drop: 0.4476 V
Terminal bias including contacts: 1.048 V
Source density, rough: 3 10^13 cm^-2
Minimum source density for this eta: 2 10^13 cm^-2
HfO2 relative permittivity, rough: 18
Gate-oxide field: 1.005 MV/cm
Mean channel field: 0.6 MV/cm
Fermi-edge energy at drain: 0.8394 eV
In2O3 gap, rough: 2.8 eV
```
